# Initial-Rise Energy of a First-Order Depolarization Peak and Its Bias: a numerical check

```python
# Result under test: for first-order thermally stimulated depolarization,
#   dP/dt = -P/tau, tau = tau0*exp(E/kT), T rising at constant rate beta,
# the current J = P/tau has the local initial-rise energy
#   E_app = -d ln J / d(1/kT) = E - k*T^2/(beta*tau).
# r = k*T^2/(beta*tau*E) is the relative bias, f = J/J_peak,
# z_peak = E/(k*T_peak), x = 1/(k*T). Energies in eV, temperatures in K.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, simpson, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expn, lambertw

k = sc.k / sc.e
E, tau0, beta = 0.66, 1e-13, 0.1
T_start, T_end = 150.0, 260.0

# Rough dipole parameters; they set the size of the current, not its slope.
density = 1e24                 # dipoles per m^3
separation = 0.4e-9            # m
pole_field = 5e6               # V/m
T_pole = 230.0                 # K
permittivity = 5.5             # relative, rough
moment = sc.e * separation
P0 = density * moment**2 * pole_field / (3 * sc.k * T_pole)   # C/m^2
FA_CM2 = 1e11                  # fA/cm^2 per A/m^2


def tau(T):
    return tau0 * np.exp(E / (k * T))


def bias_ratio(T, rate=beta):
    return k * T**2 / (rate * tau(T) * E)


def peak_temperature(rate):
    return brentq(lambda T: bias_ratio(T, rate) - 1, 150, 300)


def g(z):
    return z * np.exp(z) * expn(2, z)


def exact_point(f, z_peak):
    """Return T/T_peak and r on the rising side at current fraction f."""
    def mismatch(th):
        r = th**2 * np.exp(z_peak * (1 - 1 / th))
        return (z_peak * (1 - 1 / th) + g(z_peak)
                - r * g(z_peak / th) - np.log(f))
    th = brentq(mismatch, 0.6, 1.0, xtol=1e-14)
    return th, th**2 * np.exp(z_peak * (1 - 1 / th))


def lambert_bias(f, z_peak):
    power = 1 / (1 - 2 / z_peak)
    return -lambertw(-f**power / np.e).real


def window_factor(L):
    return 6 * (L - 2 + (L + 2) * np.exp(-L)) / L**3


# ---- numerical heating runs, local slope from finite differences ----
grid = np.linspace(T_start, T_end, 11001)
runs = {}
max_slope_error = 0.0
for rate in (beta, 10 * beta):
    sol = solve_ivp(lambda T, P: -P / (rate * tau(T)), (T_start, T_end),
                    [1.0], method="DOP853", t_eval=grid, rtol=1e-12,
                    atol=1e-16, max_step=0.5)
    assert sol.success
    P = sol.y[0]
    J = P / tau(grid)
    runs[rate] = J
    Tp = peak_temperature(rate)
    assert abs(grid[np.argmax(J)] - Tp) < 0.011
    s = bias_ratio(grid, rate) * g(E / (k * grid))
    assert np.max(np.abs(P - np.exp(-(s - s[0])))) < 1e-8
    m = 5
    idx = np.where((grid > 180) & (grid < Tp))[0]
    x = 1 / (k * grid)
    local = -(np.log(J[idx + m]) - np.log(J[idx - m])) / (x[idx + m] - x[idx - m])
    formula = E - k * grid[idx]**2 / (rate * tau(grid[idx]))
    max_slope_error = max(max_slope_error, np.max(np.abs(local - formula)))
assert max_slope_error < 3e-5          # finite-difference error of 0.05 K steps

J = runs[beta]
Tm = peak_temperature(beta)
zm = E / (k * Tm)

# ---- correction from the remaining area, using current data only ----
area_rows = []
for T_probe in (200.0, 210.0, 220.0):
    i = int(np.argmin(np.abs(grid - T_probe)))
    x = 1 / (k * grid)
    slope = -(np.log(J[i + 5]) - np.log(J[i - 5])) / (x[i + 5] - x[i - 5])
    restored = slope + k * grid[i]**2 * J[i] / simpson(J[i:], x=grid[i:])
    assert abs(restored - E) < 1e-4
    area_rows.append((grid[i], slope, restored))

# ---- bias against current fraction ----
fractions = (0.01, 0.05, 0.10, 0.20, 0.50, 0.80, 0.95)
table = []
for f in fractions:
    th, r = exact_point(f, zm)
    assert abs(np.interp(th * Tm, grid, J) / J.max() / f - 1) < 1e-4
    approx = lambert_bias(f, zm)
    assert abs(approx / r - 1) < 0.06  # omitted terms are of order (ln r/z)^2
    table.append((f, th * Tm, r, approx))
err1 = abs(lambert_bias(0.1, zm) / exact_point(0.1, zm)[1] - 1)
err2 = abs(lambert_bias(0.1, 2 * zm) / exact_point(0.1, 2 * zm)[1] - 1)
assert err1 / err2 > 3                 # second-order remainder in 1/z
near = 1 - exact_point(0.9999, zm)[1]
assert abs(near / np.sqrt(2e-4 * (1 + 2 / zm)) - 1) < 0.02


# ---- straight-line fits over finite windows ----
def fraction_temperature(T, current, f):
    top = int(np.argmax(current))
    return np.interp(np.log(f), np.log(current[:top + 1] / current[top]),
                     T[:top + 1])


def fit_energy(T, current, T_lo, T_hi, offset=0.0, uniform_T=False):
    top = int(np.argmax(current)) + 50
    curve = CubicSpline(T[:top], np.log(current[:top]))
    if uniform_T:
        points = np.linspace(T_lo, T_hi, 4001)
    else:
        points = 1 / np.linspace(1 / T_hi, 1 / T_lo, 4001)
    return -np.polyfit(1 / (k * (points + offset)), curve(points), 1)[0]


def check_window(T_lo, T_hi):
    fitted = fit_energy(grid, J, T_lo, T_hi)
    a, c = 1 / (k * T_hi), 1 / (k * T_lo)
    mean = quad(lambda x: 6 * (x - a) * (c - x) / (c - a)**3
                * E * (1 - bias_ratio(1 / (k * x))), a, c)[0]
    assert abs(fitted - mean) < 1e-4
    L = (E + 2 * k * T_hi) * (c - a)
    closed = bias_ratio(T_hi) * window_factor(L)
    bias = 1 - fitted / E
    assert abs(closed / bias - 1) < 0.02
    return fitted, bias, closed, L


T_low = fraction_temperature(grid, J, 0.01)
fits = []
for f in (0.05, 0.10, 0.20, 0.50, 0.80, 1.00):
    fits.append((f,) + check_window(T_low, fraction_temperature(grid, J, f)))
moving = []
for gap in (30, 20, 10, 5, 0):
    moving.append((gap,) + check_window(Tm - gap - 10, Tm - gap))
T_ten = fraction_temperature(grid, J, 0.10)
uniform_T_fit = fit_energy(grid, J, T_low, T_ten, uniform_T=True)

# ---- heating-rate dependence ----
Tm_fast = peak_temperature(10 * beta)
r_slow = exact_point(0.1, zm)[1]
r_fast = exact_point(0.1, E / (k * Tm_fast))[1]
T_fast = fraction_temperature(grid, runs[10 * beta], 0.1)
assert abs(bias_ratio(T_fast, 10 * beta) / r_fast - 1) < 1e-3
assert abs(r_fast / r_slow - 1) < 0.03


# ---- neglected effects, all for a fit from 1% to 10% of the peak ----
def model_fit(populations=((1.0, E),), factor=None, background=0.0,
              offset=0.0, step=0.01):
    T = np.linspace(T_start, T_end, int(round((T_end - T_start) / step)) + 1)
    current = np.zeros_like(T)
    for weight, energy in populations:
        rate = np.exp(-energy / (k * T)) / tau0
        if factor is not None:
            rate = rate * factor(T)
        lost = cumulative_trapezoid(rate / beta, T, initial=0)
        current += weight * P0 * rate * np.exp(-lost)
    current = current + background / FA_CM2
    lo, hi = (fraction_temperature(T, current, f) for f in (0.01, 0.10))
    return fit_energy(T, current, lo, hi, offset)


base = model_fit()
grid_shift = model_fit(step=0.02) - base
assert abs(grid_shift) < 1e-5
assert abs(base - fits[1][1]) < 1e-5
T_mid = 0.5 * (T_low + T_ten)
prefactor_shift = model_fit(factor=lambda T: T / Tm) - base
assert abs(prefactor_shift / (k * T_mid) - 1) < 0.10
offset_K = 1.0
offset_shift = model_fit(offset=offset_K) - base
assert abs(offset_shift / (2 * offset_K * base / T_mid) - 1) < 0.05
background = 1.0
background_shift = model_fit(background=background) - base
assert background_shift < 0
spread = 0.005
nodes, weights = np.polynomial.hermite_e.hermegauss(15)
weights = weights / weights.sum()
spread_shift = model_fit([(w, E + spread * n)
                          for w, n in zip(weights, nodes)]) - base
assert spread_shift < 0
sat_weight, sat_drop = 0.01, 0.03
satellite_shift = model_fit([(1 - sat_weight, E),
                             (sat_weight, E - sat_drop)]) - base
assert satellite_shift < 0
barrier_freq = 5e12
tunnel_shift = model_fit(
    factor=lambda T: 1 + (sc.h * barrier_freq / (sc.k * T))**2 / 24) - base
assert tunnel_shift < 0
interaction = moment**2 * density / (4 * np.pi * sc.epsilon_0 * permittivity) / sc.e

# ---- one-percent criterion ----
T_one = brentq(lambda T: bias_ratio(T) - 0.01, 150, Tm)
f_one = np.interp(T_one, grid, J) / J.max()

print(f"E = {E:.2f} eV, tau0 = {tau0:.1e} s, heating rate = {beta:.2f} K/s")
print(f"dipoles {density*1e-6:.1e} cm^-3, charge separation {separation*1e9:.2f} nm")
print(f"poling {pole_field*1e-8:.3f} MV/cm at {T_pole:.0f} K, tau there {tau(T_pole):.1f} s")
print(f"tau at start {T_start:.0f} K = {tau(T_start):.2e} s")
print(f"frozen polarization = {P0*100:.3e} uC/cm2")
print(f"peak T = {Tm:.2f} K, E/kT there = {zm:.2f}, tau there = {tau(Tm):.1f} s")
print(f"peak current density = {J.max()*P0*FA_CM2:.0f} fA/cm2")
print(f"bias e-fold distance at peak = {k*Tm**2/(E+2*k*Tm):.2f} K")
print(f"largest error of local-slope formula = {max_slope_error:.1e} eV")
print("Local slope: J/Jpeak, T (K), bias (%), Lambert (%), E_app (eV)")
for f, T, r, approx in table:
    print(f"  {f:.2f}  {T:.2f}  {100*r:.2f}  {100*approx:.2f}  {E*(1-r):.4f}")
print(f"1% local bias: T = {T_one:.2f} K, {Tm-T_one:.2f} K below peak, J/Jpeak = {f_one:.4f}")
print(f"Fits from J/Jpeak = 0.01 (T = {T_low:.2f} K) up to the fraction given:")
print("  fraction, L, E_fit (eV), bias (%), closed form (%)")
for f, fitted, bias, closed, L in fits:
    print(f"  {f:.2f}  {L:.2f}  {fitted:.4f}  {100*bias:.2f}  {100*closed:.2f}")
print("10 K window: upper end below peak (K), E_fit (eV), bias (%)")
for gap, fitted, bias, closed, L in moving:
    print(f"  {gap:2d}  {fitted:.4f}  {100*bias:.2f}")
print(f"1-10% fit, points uniform in T: {uniform_T_fit:.4f} eV")
print("Area correction: T (K), E_app (eV), restored E (eV)")
for T, slope, restored in area_rows:
    print(f"  {T:.0f}  {slope:.4f}  {restored:.4f}")
print(f"at {10*beta:.1f} K/s: peak {Tm_fast:.2f} K, bias at J/Jpeak 0.10 = {100*r_fast:.2f} %")
print(f"bias at 210 K: {100*bias_ratio(210.0):.2f} % slow, {100*bias_ratio(210.0,10*beta):.2f} % fast")
print("Neglected effects, shift of the 1-10% fitted energy (meV):")
print(f"  depletion bias itself, for comparison: {1000*(base-E):.2f}")
print(f"  rate prefactor proportional to T: {1000*prefactor_shift:+.2f}")
print(f"  thermometer reads {offset_K:.1f} K high: {1000*offset_shift:+.2f}")
print(f"  background {background:.1f} fA/cm2: {1000*background_shift:+.2f}")
print(f"  Gaussian barrier spread {1000*spread:.0f} meV: {1000*spread_shift:+.2f}")
print(f"  satellite {100*sat_weight:.0f} %, barrier {1000*sat_drop:.0f} meV lower: {1000*satellite_shift:+.2f}")
print(f"  Wigner tunnelling, {barrier_freq*1e-12:.0f} THz barrier: {1000*tunnel_shift:+.2f}")
print(f"  shift on doubling the temperature step: {1000*grid_shift:+.1e}")
print(f"dipole interaction energy at mean spacing = {1000*interaction:.3f} meV (eps_r = {permittivity:.1f})")
print(f"dipole energy in poling field / kT = {moment*pole_field/(sc.k*T_pole):.3f}")
print("done: every assertion held")
```

Output:

```
E = 0.66 eV, tau0 = 1.0e-13 s, heating rate = 0.10 K/s
dipoles 1.0e+18 cm^-3, charge separation 0.40 nm
poling 0.050 MV/cm at 230 K, tau there 29.0 s
tau at start 150 K = 1.50e+09 s
frozen polarization = 2.156e-04 uC/cm2
peak T = 224.47 K, E/kT there = 34.12, tau there = 65.8 s
peak current density = 1272 fA/cm2
bias e-fold distance at peak = 6.21 K
largest error of local-slope formula = 5.9e-06 eV
Local slope: J/Jpeak, T (K), bias (%), Lambert (%), E_app (eV)
  0.01  193.07  0.29  0.28  0.6581
  0.05  201.30  1.59  1.55  0.6495
  0.10  205.13  3.35  3.29  0.6379
  0.20  209.22  7.23  7.15  0.6123
  0.50  215.44  22.04  21.94  0.5145
  0.80  219.75  46.04  45.96  0.3561
  0.95  222.33  70.57  70.52  0.1943
1% local bias: T = 199.01 K, 25.46 K below peak, J/Jpeak = 0.0325
Fits from J/Jpeak = 0.01 (T = 193.07 K) up to the fraction given:
  fraction, L, E_fit (eV), bias (%), closed form (%)
  0.05  1.71  0.6552  0.73  0.73
  0.10  2.46  0.6525  1.14  1.14
  0.20  3.23  0.6478  1.85  1.85
  0.50  4.35  0.6342  3.91  3.91
  0.80  5.09  0.6166  6.58  6.56
  1.00  5.87  0.5837  11.56  11.53
10 K window: upper end below peak (K), E_fit (eV), bias (%)
  30  0.6591  0.14
  20  0.6522  1.18
  10  0.6069  8.05
   5  0.5301  19.67
   0  0.3548  46.24
1-10% fit, points uniform in T: 0.6524 eV
Area correction: T (K), E_app (eV), restored E (eV)
  200  0.6519  0.6600
  210  0.6050  0.6600
  220  0.3431  0.6600
at 1.0 K/s: peak 239.73 K, bias at J/Jpeak 0.10 = 3.32 %
bias at 210 K: 8.34 % slow, 0.83 % fast
Neglected effects, shift of the 1-10% fitted energy (meV):
  depletion bias itself, for comparison: -7.50
  rate prefactor proportional to T: +16.96
  thermometer reads 1.0 K high: +6.58
  background 1.0 fA/cm2: -18.43
  Gaussian barrier spread 5 meV: -1.81
  satellite 1 %, barrier 30 meV lower: -2.89
  Wigner tunnelling, 5 THz barrier: -1.94
  shift on doubling the temperature step: +4.1e-06
dipole interaction energy at mean spacing = 0.042 meV (eps_r = 5.5)
dipole energy in poling field / kT = 0.101
done: every assertion held
```
